# Hoff's Collapse Time for a Creeping Solder Bar

## The linear viscous bar

Hang a weight on a hot bar that flows like a very stiff liquid. Let the bar have length $L(t)$ and cross-section $a(t)$, with initial values $L_0$ and $a_0$, and let the tensile force $P$ be constant. For a linear viscous material the rate of stretching is proportional to the stress,

$$\frac{1}{L}\frac{dL}{dt}=A\,\frac{P}{a}, \tag{1}$$

where $A$ is a positive constant. The left side is the true strain rate: the speed of lengthening divided by the present length, not the original one. The stress $P/a$ is likewise the true stress, the force divided by the present section.

If the volume does not change, $aL=a_0L_0$. Differentiating this product gives $L\,da/dt+a\,dL/dt=0$, and division by $aL$ gives

$$\frac{1}{L}\frac{dL}{dt}=-\frac{1}{a}\frac{da}{dt}. \tag{2}$$

Inserting (2) in (1) and multiplying by $-a$ leaves $da/dt=-AP$. The section loses the same area in every second, whatever its present size, so it must run out. With the initial strain rate $r_0=AP/a_0$ the solution is $a=a_0(1-r_0t)$, and the section vanishes at $t=1/r_0$.

A thinner bar carries a higher stress and therefore strains faster, but it also has less area to lose per unit of strain. For the linear material these two effects cancel in $da/dt$. When a metal creeps by the motion of dislocations, the rate usually rises faster than linearly with stress, and the first effect then wins.

## Norton's law and the collapse time

Over a limited range of stress, steady creep of a metal can be described by Norton's law,

$$\dot\varepsilon=A\sigma^n,\qquad n>0, \tag{3}$$

where $\dot\varepsilon=(dL/dt)/L$ is the true strain rate, $\sigma=P/a$ is the true stress, and $A$ now has units of stress$^{-n}$ time$^{-1}$. We take the bar to be slender, uniform and at constant temperature, so that one number $\sigma$ describes the stress throughout it. Elastic strain, the transient called primary creep, cavities, surface tension, weight and inertia are left out at first.

Let $\sigma_0=P/a_0$ and let

$$r_0=A\sigma_0^n \tag{4}$$

be the initial creep rate. Since $\sigma=\sigma_0a_0/a$, Norton's law gives $\dot\varepsilon=r_0(a_0/a)^n$. Replacing the strain rate by means of (2), which rests on constant volume alone, we find

$$-\frac{1}{a}\frac{da}{dt}=r_0\left(\frac{a_0}{a}\right)^n. \tag{5}$$

Multiplication by $a^n\,dt$ separates the variables:

$$a^{n-1}\,da=-r_0a_0^n\,dt. \tag{6}$$

Integrate the left side from $a_0$ to $a$ and the right side from $0$ to $t$. Because $n\neq0$, the result is $(a^n-a_0^n)/n=-r_0a_0^nt$. Multiplying by $n$ and dividing by $a_0^n$ gives

$$\left(\frac{a}{a_0}\right)^n=1-nr_0t. \tag{7}$$

The $n$th power of the section falls linearly in time. It reaches zero at Hoff's time,

$$t_H=\frac{1}{nr_0}=\frac{1}{nA}\left(\frac{a_0}{P}\right)^n. \tag{8}$$

The factor $n$ comes from integrating $a^{n-1}$. If the initial rate persisted until $t_H$, the accumulated strain would be $r_0t_H=1/n$, which is modest for a large exponent. The second form of (8) shows how strongly the life depends on load: at fixed section and temperature it varies as $P^{-n}$.

Zero section is a limit and not a state of a real bar. Constant volume makes the length infinite there, and a real bar breaks first.

## The course of the strain

Let $s=1-t/t_H$ be the fraction of the life that remains. Equation (7) says $a/a_0=s^{1/n}$, and constant volume and constant force then give

$$\frac{L}{L_0}=\frac{\sigma}{\sigma_0}=s^{-1/n}. \tag{9}$$

Raising the stress ratio to the power $n$ gives the strain rate, and the logarithm of the stretch gives the true strain:

$$\dot\varepsilon=\frac{r_0}{s},\qquad \varepsilon=\ln\frac{L}{L_0}=-\frac{1}{n}\ln s. \tag{10}$$

Solving the second relation for time, we obtain the time needed to reach a given strain,

$$t(\varepsilon)=t_H\left(1-e^{-n\varepsilon}\right). \tag{11}$$

A strain of a few times $1/n$ therefore uses up nearly the whole life. The rest of the extension, though unbounded in the model, takes little time. This is why Hoff's time can be a fair estimate even when a bar breaks at finite strain, provided that strain is well above $1/n$.

The first relation in (10) has a useful reciprocal. Since $s=1-nr_0t$,

$$\frac{1}{\dot\varepsilon(t)}=\frac{1}{r_0}-nt. \tag{12}$$

Within the model, a plot of reciprocal strain rate against time is a straight line of slope $-n$ that meets the time axis at $t_H$. The remaining life at any moment is $1/[n\dot\varepsilon(t)]$. This is (8) again, with the present moment taken as the start.

The manner of the collapse depends on $n$. Differentiating $a=a_0s^{1/n}$, with $ds/dt=-nr_0$, gives

$$\frac{da}{dt}=-r_0a_0\,s^{1/n-1}. \tag{13}$$

For $n>1$ the area is lost ever faster, and the rate of loss diverges at the end. For $n=1$ it is constant, as found at the start. For $n<1$ it falls to zero, yet the section still vanishes in finite time. The lengthening speed, $dL/dt=L_0r_0s^{-1-1/n}$, diverges for every $n>0$, so the neglect of inertia must fail sufficiently close to $t_H$.

## What makes the time finite

Suppose that the force is reduced as the bar thins, so that the true stress stays at $\sigma_0$. Then the strain rate stays at $r_0$, and (2) becomes $da/dt=-r_0a$, with solution

$$a=a_0e^{-r_0t}. \tag{14}$$

At $t=t_H$ the section is still $a_0e^{-1/n}$, and it vanishes at no finite time. Creep alone does not produce the collapse. It needs the feedback in which a smaller section raises the stress and the higher stress raises the strain rate, so that the section loses a growing fraction of its present area per second.

The feedback can be seen early in the life. Expanding (7) and (14) to second order in $r_0t$ gives

$$\frac{a}{a_0}\approx1-r_0t-\frac{n-1}{2}(r_0t)^2\quad\text{(constant force)}, \tag{15}$$

$$\frac{a}{a_0}\approx1-r_0t+\frac12(r_0t)^2\quad\text{(constant true stress)}. \tag{16}$$

The two bars start alike and differ by $-n(r_0t)^2/2$. The difference is proportional to $n$ because $n$ measures how strongly the rate responds to a change of stress.

The limit $n\to0$ at fixed $r_0$ confirms this reading. The rate then no longer responds to stress, $t_H$ goes to infinity, and $(1-nr_0t)^{1/n}$ tends to $e^{-r_0t}$, which is (14).

The same idea gives the collapse time for any creep law $\dot\varepsilon(\sigma)$. At constant force and volume the stress at true strain $u$ is $\sigma_0e^u$. Since $dt=du/\dot\varepsilon$,

$$t_c=\int_0^\infty\frac{du}{\dot\varepsilon(\sigma_0e^u)}. \tag{17}$$

For Norton's law the integrand is $e^{-nu}/r_0$, and the integral is $1/(nr_0)$, in agreement with (8). Collapse in finite time requires that the integral converge.

## A solder bar at 373 K

Consider a bar of tin-silver-copper solder with diameter 1.0 mm and length 10 mm, held at 373 K under an initial stress of 10 MPa. Rough values for such a solder are $n=6$ and $A=1.0\times10^{-12}$ MPa$^{-6}$ s$^{-1}$. The section is $\pi(1.0)^2/4=0.785$ mm$^2$, so the force is $10\times0.785=7.85$ N. Equations (4) and (8) give

$$r_0=10^{-12}\times10^6=1.0\times10^{-6}\ \text{s}^{-1},$$

$$t_H=\frac{1}{6\times10^{-6}\ \text{s}^{-1}}=1.67\times10^5\ \text{s}=46.3\ \text{h}.$$

The history follows from (9) and (10):

| $t/t_H$ | $t$ (h) | $a/a_0$ | $L/L_0$ | $\sigma$ (MPa) | $\dot\varepsilon$ (s$^{-1}$) |
|---|---|---|---|---|---|
| 0.5 | 23.1 | 0.891 | 1.12 | 11.2 | $2.0\times10^{-6}$ |
| 0.9 | 41.7 | 0.681 | 1.47 | 14.7 | $1.0\times10^{-5}$ |
| 0.99 | 45.8 | 0.464 | 2.15 | 21.5 | $1.0\times10^{-4}$ |
| 0.999 | 46.3 | 0.316 | 3.16 | 31.6 | $1.0\times10^{-3}$ |

At half its life the bar is only 12% longer than at the start, although its strain rate has doubled. With one thousandth of the life left, it still has 32% of its original section. The sixth root in (9) explains both figures: $s$ must fall by a factor of $10^6$ for the section to fall by a factor of 10.

Under constant true stress the same bar would keep 85% of its section at 46.3 h, and 61% after three times as long, by (14).

## A thin place in the bar

No bar is perfectly uniform. Let a part of it have initial section $fa_0$ with $f<1$, while the main body has section $a_0$. Let the section vary gently enough along the bar for the stress to remain uniaxial. Both parts carry the same force. The initial rate in the thin part is $A[P/(fa_0)]^n=r_0f^{-n}$, so by (8) it collapses at

$$t_f=f^nt_H. \tag{18}$$

At that moment (7) gives the main body the section ratio $(a/a_0)^n=1-f^n$. Its stretch is the reciprocal of $a/a_0$:

$$\left(\frac{L}{L_0}\right)_{\text{body}}=(1-f^n)^{-1/n}. \tag{19}$$

The infinite elongation of the ideal bar is now confined to the thin part, and the body stops at a finite stretch.

If the thin part of the solder bar is 2% smaller in diameter, $f=0.98^2=0.960$ and $f^6=0.785$. The life falls to $0.785\times46.3=36.3$ h, a loss of 21.5%. The body has then stretched by the factor $(1-0.785)^{-1/6}=1.29$. A flaw of 0.02 mm thus limits the elongation of the body to about 29%.

For a small area defect $\delta=1-f$ with $n\delta\ll1$, the expansion $f^n\approx1-n\delta$ turns (18) and (19) into

$$\frac{t_f}{t_H}\approx1-n\delta,\qquad \left(\frac{L}{L_0}\right)_{\text{body}}\approx(n\delta)^{-1/n}. \tag{20}$$

The life responds in proportion to the defect, but the final stretch responds weakly when $n$ is large. With $n=6$, a defect ten times smaller raises the stretch by a factor of only $10^{1/6}\approx1.5$. With $n=1$ the stretch is $1/\delta$, and the defect of the example would let the body draw out about 25-fold. In this model, for a given flaw, a lower exponent lets the body be drawn farther before the bar parts.

## Sizes of the other neglected effects

**Load and temperature.** A load 10% higher, at fixed section and temperature, multiplies the life by $1.1^{-6}=0.564$ and brings it to 26.1 h. For temperature, let $A$ be proportional to $e^{-Q/k_BT}$ with a rough activation energy $Q=0.6$ eV. Warming from 373 K to 378 K at fixed load multiplies the rate by

$$\exp\left[\frac{Q}{k_B}\left(\frac{1}{373\ \text{K}}-\frac{1}{378\ \text{K}}\right)\right]\approx e^{0.247}=1.28.$$

The life falls by 22%, to 36.2 h. Warming by 5 K therefore costs about as much life as the 2% flaw in diameter.

**Primary creep.** Suppose that primary creep adds a strain that grows to a final value $\varepsilon_p$. If all of it appeared at once, the integral (17) would begin at $u=\varepsilon_p$, and the life would be $t_He^{-n\varepsilon_p}$. For $\varepsilon_p=0.01$ this is 43.6 h, a loss of 5.8%. A gradual transient gives a smaller strain, and hence a smaller stress, at every earlier moment. The loss of 5.8% is therefore an upper bound for this amount of primary strain, with the steady law unchanged.

**Early fracture.** Cavities and cracks may break the bar at a finite strain. If that happens at a true strain of 0.3, taken here as a round value, equation (11) gives $t=46.3\,(1-e^{-1.8})=38.6$ h, which is 16.5% below Hoff's time. This estimate accounts for the missing final extension, but not for any rise of strain rate caused by growing cavities.

**Power-law breakdown.** At high stress the creep rate of solder rises faster than Norton's law allows. One law with this property is

$$\dot\varepsilon=r_0\left[\frac{\sinh(\alpha\sigma)}{\sinh(\alpha\sigma_0)}\right]^n, \tag{21}$$

written here so that the initial rate is unchanged. With the rough value $\alpha=0.02$ MPa$^{-1}$, numerical integration of (17) gives 45.4 h, a loss of 1.9%. The local exponent shows why the loss is small. Differentiating the logarithm of (21) gives

$$\frac{d\ln\dot\varepsilon}{d\ln\sigma}=n\,\alpha\sigma\coth(\alpha\sigma). \tag{22}$$

At the initial stress $\alpha\sigma=0.2$, and the exponent exceeds $n$ by only 1.3%. It grows later, but by then most of the life has passed.

**Elasticity.** Let elastic strain $\sigma/E$ be added to the creep strain, and let it too conserve volume. With $\sigma=\sigma_0e^u$ and hence $d\sigma=\sigma\,du$, the strain increment is $du=A\sigma^ndt+\sigma\,du/E$. Solving for $dt$ gives

$$dt=\left(1-\frac{\sigma_0}{E}e^u\right)\frac{e^{-nu}}{r_0}\,du. \tag{23}$$

Creep begins after the elastic extension, at $u\approx\sigma_0/E$. For $n>1$ the integral may be extended to infinity, since strains at which $\sigma$ is comparable to $E$ contribute only a fraction of order $(\sigma_0/E)^n$. The first term of (23) gives $t_H(1-n\sigma_0/E)$ to first order. The second gives $-(\sigma_0/E)/[(n-1)r_0]$, where $1/r_0=nt_H$. The collapse time $t_E$ is therefore

$$\frac{t_E}{t_H}\approx1-\frac{\sigma_0}{E}\left(n+\frac{n}{n-1}\right). \tag{24}$$

The first term in the bracket comes from contraction on loading, and the second from elastic strain added as the stress rises. With a rough $E=40$ GPa, the loss is $2.5\times10^{-4}\times7.2=0.18\%$.

**Surface tension and weight.** Surface tension $\gamma$ pulls along the circumference of a cut through a bar of radius $r$ and lowers the axial stress by $2\pi r\gamma/(\pi r^2)=2\gamma/r$. It also squeezes the bar sideways with pressure $\gamma/r$. Creep at constant volume responds to the difference between axial and radial stress, which is $P/a-2\gamma/r+\gamma/r=P/a-\gamma/r$. For a rough $\gamma=0.5$ N/m and $r=0.5$ mm, the reduction is 0.001 MPa, and numerical integration gives a life longer by about 0.06%. The weight of the whole bar, at a density of 7400 kg/m$^3$, adds about 0.0007 MPa at the top section and shortens the life there by about 0.04%. Both are negligible at this size and stress.

## The model beside real solder

Tin-silver-copper solder melts near 490 K, so at 373 K it is at about three quarters of its absolute melting temperature, and creep is a leading mode of deformation. The values of $A$ and $n$ are rough. They depend on composition, cooling rate and ageing, and an error of a factor of two in $A$ changes the life by the same factor. The 46 h is therefore only an order-of-magnitude estimate for a bar under a heavy, steady test load. For the numbers used here, a small flaw, a temperature a few kelvin higher or early fracture each shorten it by roughly a fifth, whereas elasticity and surface tension each change it by less than 0.2%. Coarsening of the microstructure during the test, constraint at soldered ends and the triaxial stress in a sharp neck have not been sized.

A solder joint on a circuit board differs from this bar in a more basic way. It is short, it is bonded to stiff pads, and much of its loading is shear imposed by unequal thermal expansion. When a displacement is imposed and then held, creep relaxes the stress, and the feedback behind (7) is absent. Hoff's time then does not give the life of the joint. It applies to a slender part under a sustained tensile force, and even there it is the life of an ideal ductile bar. A service limit also needs allowances for flaws, temperature and fracture strain, and often a limit on strain, which by (11) is reached earlier.

Numbers in the example were calculated in double precision.
